# Why Counterpoise Correction Cannot Raise a Fixed-Geometry Hartree-Fock Binding Energy: a numerical check

```python
"""Counterpoise correction of a Hartree-Fock binding energy at fixed geometry.

Result under test: D_CP <= D, where
  D    = E_A[a]  + E_B[b]  - E_AB   (each fragment in its own basis)
  D_CP = E_A[ab] + E_B[ab] - E_AB   (each fragment in the joined basis).
A ghost atom supplies basis functions but no charge and no electrons.
The inequality holds if each ghosted energy is a global minimum; it can fail
if a ghosted calculation stops at a higher stationary point.
Lengths are in angstrom, printed energies in eV unless labelled hartree.
"""
import numpy as np
from scipy.constants import physical_constants
from pyscf import gto, scf, mp, lib

lib.num_threads(1)
EV = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10
KB = physical_constants["Boltzmann constant in eV/K"][0]


def molecule(atoms, basis, ghosts=(), spin=0):
    labels = [("ghost-" if i in ghosts else "") + element
              for i, (element, _) in enumerate(atoms)]
    sets = {label: basis[element] for label, (element, _) in zip(labels, atoms)}
    geometry = [(label, tuple(position))
                for label, (_, position) in zip(labels, atoms)]
    return gto.M(atom=geometry, basis=sets, spin=spin, unit="Angstrom", verbose=0)


def solve(mol, method, guess=None, integrals=None):
    field = method(mol)
    field.conv_tol = 1e-10
    field.max_cycle = 200
    if integrals is not None:
        field._eri = integrals
    field.kernel(dm0=guess)
    assert field.converged
    return field


def pad(density, start, total):
    """Embed a fragment density in the joined basis, zero on ghosts."""
    density = np.asarray(density)
    size = density.shape[-1]
    result = np.zeros(density.shape[:-2] + (total, total))
    result[..., start:start + size, start:start + size] = density
    return result


def binding(first, second, basis, method, first_guess=None):
    """Energies of two fragments and their complex, all at one geometry."""
    atoms = first + second
    n_first = len(first)
    full = molecule(atoms, basis)
    integrals = full.intor("int2e", aosym="s8")
    own = [solve(molecule(first, basis), method, first_guess),
           solve(molecule(second, basis), method)]
    starts = [0, own[0].mol.nao]
    padded = [pad(f.make_rdm1(), s, full.nao) for f, s in zip(own, starts)]
    ghost_lists = [range(n_first, len(atoms)), range(n_first)]
    ghosted, padded_energy = [], []
    for density, ghosts in zip(padded, ghost_lists):
        mol = molecule(atoms, basis, ghosts)
        assert mol.nao == full.nao
        trial = method(mol)
        trial._eri = integrals
        padded_energy.append(trial.energy_tot(dm=density))
        ghosted.append(solve(mol, method, density, integrals))
    whole = solve(full, method, padded[0] + padded[1], integrals)
    lowering = [a.e_tot - b.e_tot for a, b in zip(own, ghosted)]
    # Same orbitals in a larger basis must have the same energy.
    for field, energy in zip(own, padded_energy):
        assert abs(field.e_tot - energy) < 1e-7
    # Ghost functions must not raise a fragment energy.
    assert min(lowering) > -1e-8
    plain = sum(f.e_tot for f in own) - whole.e_tot
    corrected = sum(f.e_tot for f in ghosted) - whole.e_tot
    return dict(own=own, ghosted=ghosted, whole=whole, padded=padded,
                padded_energy=padded_energy, lowering=lowering,
                plain=plain, corrected=corrected, integrals=integrals)


def fock_coupling(field, density):
    """Norm of the occupied-empty Fock block of a closed-shell density."""
    overlap = field.get_ovlp()
    fock = field.get_hcore() + field.get_veff(dm=density)
    values, vectors = np.linalg.eigh(overlap)
    root = (vectors / np.sqrt(values)) @ vectors.T
    projector = density / 2
    residual = fock @ projector @ overlap - overlap @ projector @ fock
    return np.linalg.norm(root @ residual @ root) / np.sqrt(2)


def correlation(field):
    """Second-order correlation energy with deep cores frozen."""
    frozen = int(np.sum(field.mo_energy < -5.0))
    return mp.MP2(field, frozen=frozen).kernel()[0]


def missing_slab(field, spacing, half_width, layers=4):
    """First-order energy of water in the ions absent from the patch."""
    mol, density = field.mol, field.make_rdm1()
    nuclei, charges = mol.atom_coords(), mol.atom_charges()
    energy = 0.0
    for i in range(1 - half_width, half_width + 1):
        for j in range(1 - half_width, half_width + 1):
            for k in range(layers):
                if k == 0 and i in (0, 1) and j in (0, 1):
                    continue
                site = np.array([i, j, -k]) * spacing / BOHR
                with mol.with_rinv_origin(site):
                    attraction = np.sum(density * mol.intor("int1e_rinv"))
                nuclear = np.sum(charges / np.linalg.norm(nuclei - site, axis=1))
                energy += (-1) ** (i + j + k) * (nuclear - attraction)
    return energy


# Water above one sodium ion of a square patch.
spacing, height = 2.82, 2.40
bond, angle = 0.96, 104.5
half = np.radians(angle / 2)
diagonal = np.array([1.0, 1.0, 0.0]) / np.sqrt(2)
across = np.array([1.0, -1.0, 0.0]) / np.sqrt(2)
oxygen = np.array([0.0, 0.0, height])
patch = [("Na", (0, 0, 0)), ("Cl", (spacing, 0, 0)),
         ("Na", (spacing, spacing, 0)), ("Cl", (0, spacing, 0))]
water = [("O", oxygen)] + [
    ("H", oxygen + bond * (np.cos(half) * diagonal + s * np.sin(half) * across))
    for s in (1, -1)]
small_set = {element: "6-31g" for element in ("Na", "Cl", "O", "H")}
large_set = {"Na": "def2-tzvp", "Cl": "def2-svp",
             "O": "def2-tzvp", "H": "def2-tzvp"}
small = binding(patch, water, small_set, scf.RHF)
large = binding(patch, water, large_set, scf.RHF)
for case in (small, large):
    assert case["corrected"] <= case["plain"] + 1e-8

# A nonzero coupling means that the padded state is not yet a minimum.
own_coupling = fock_coupling(small["own"][1], small["own"][1].make_rdm1())
ghost_coupling = fock_coupling(small["ghosted"][1], small["padded"][1])
assert own_coupling < 1e-3 < ghost_coupling
assert small["lowering"][1] > 1e-5
stable = [bool(f.stability(return_status=True)[2]) for f in small["ghosted"]]
assert all(stable)

# Sizes of effects left out of the small-basis Hartree-Fock example.
correlation_binding = (sum(correlation(f) for f in large["ghosted"])
                       - correlation(large["whole"]))
slab_binding = -missing_slab(large["own"][1], spacing, 4)
wider_slab_binding = -missing_slab(large["own"][1], spacing, 6)
assert abs(slab_binding - wider_slab_binding) * EV < 0.01
temperature = 450.0
thermal = KB * temperature
correction = small["plain"] - small["corrected"]
time_factor = np.exp(correction * EV / thermal)

# Two distant sodium atoms: opposite spins lie below equal-spin orbitals.
separation, water_height = 7.0, 1.0
pair = [("Na", (-separation / 2, 0, 0)), ("Na", (separation / 2, 0, 0))]
middle_water = [("O", (0, 0, water_height))] + [
    ("H", (0, s * bond * np.sin(half), water_height + bond * np.cos(half)))
    for s in (1, -1)]
atom = solve(molecule([("Na", (0, 0, 0))], small_set, spin=1), scf.UHF)
up, down = np.asarray(atom.make_rdm1())
n_atom = atom.mol.nao
opposite = (pad(np.array([up, down]), 0, 2 * n_atom)
            + pad(np.array([down, up]), n_atom, 2 * n_atom))
sodium = binding(pair, middle_water, small_set, scf.UHF, opposite)
equal = np.array([opposite.mean(axis=0)] * 2)
ghost_pair = sodium["ghosted"][0]
trapped = solve(ghost_pair.mol, scf.UHF, pad(equal, 0, ghost_pair.mol.nao),
                sodium["integrals"])
false_corrected = (trapped.e_tot + sodium["ghosted"][1].e_tot
                   - sodium["whole"].e_tot)
spin_open = ghost_pair.spin_square()[0]
spin_trapped = trapped.spin_square()[0]
assert spin_open > 0.5 and abs(spin_trapped) < 1e-3
assert trapped.e_tot > sodium["own"][0].e_tot
assert sodium["corrected"] <= sodium["plain"] < false_corrected


def show(label, value, unit="eV", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}")


print("WATER ON Na2Cl2, RESTRICTED HARTREE-FOCK")
show("Na-Cl spacing", spacing, "angstrom", 2)
show("O height above Na", height, "angstrom", 2)
show("O-H length", bond, "angstrom", 2)
show("H-O-H angle", angle, "degree", 1)
for title, case in (("6-31G", small), ("larger mixed set", large)):
    print(f"{title}: {case['whole'].mol.nao} joined basis functions")
    show("  patch lowering by ghosts", case["lowering"][0] * EV)
    show("  water lowering by ghosts", case["lowering"][1] * EV)
    show("  uncorrected binding D", case["plain"] * EV)
    show("  corrected binding D_CP", case["corrected"] * EV)
    show("  total correction D-D_CP", (case["plain"] - case["corrected"]) * EV)
show("6-31G water energy, own basis", small["own"][1].e_tot, "hartree", 7)
show("6-31G water energy, padded", small["padded_energy"][1], "hartree", 7)
show("6-31G water energy, ghosted", small["ghosted"][1].e_tot, "hartree", 7)
print(f"Water Fock coupling, own basis: {own_coupling * EV:.1e} eV")
show("Water Fock coupling, padded", ghost_coupling * EV)
print(f"Ghosted patch and water locally stable: {stable[0]}, {stable[1]}")
print("SIZES OF OMITTED EFFECTS")
show("Change of D_CP, larger set minus 6-31G",
     (large["corrected"] - small["corrected"]) * EV)
show("Second-order correlation part of binding", correlation_binding * EV)
show("Missing slab part of binding, 8x8x4 ions", slab_binding * EV)
show("Missing slab part of binding, 12x12x4 ions", wider_slab_binding * EV)
show("Rough deposition temperature", temperature, "K", 0)
show("Thermal energy kT", thermal)
print(f"Desorption-time factor from 6-31G correction: {time_factor:.3g}")
print("TWO SODIUM ATOMS AND WATER, UNRESTRICTED HARTREE-FOCK, 6-31G")
show("Na-Na separation", separation, "angstrom", 1)
show("O height above Na-Na line", water_height, "angstrom", 1)
show("Uncorrected binding D", sodium["plain"] * EV)
show("Corrected binding, broken-spin start", sodium["corrected"] * EV)
show("False corrected binding, equal-spin start", false_corrected * EV)
show("Sodium-pair lowering, broken-spin start", sodium["lowering"][0] * EV)
show("Equal-spin ghosted pair above own-basis pair",
     (trapped.e_tot - sodium["own"][0].e_tot) * EV)
show("Spin square, broken-spin ghosted pair", spin_open, "hbar^2")
show("Spin square, equal-spin ghosted pair", abs(spin_trapped), "hbar^2")
print("checks complete")
```

Running it gives:

```
WATER ON Na2Cl2, RESTRICTED HARTREE-FOCK
Na-Cl spacing: 2.82 angstrom
O height above Na: 2.40 angstrom
O-H length: 0.96 angstrom
H-O-H angle: 104.5 degree
6-31G: 65 joined basis functions
  patch lowering by ghosts: 0.0174 eV
  water lowering by ghosts: 0.1268 eV
  uncorrected binding D: 0.7747 eV
  corrected binding D_CP: 0.6305 eV
  total correction D-D_CP: 0.1442 eV
larger mixed set: 143 joined basis functions
  patch lowering by ghosts: 0.0552 eV
  water lowering by ghosts: 0.0260 eV
  uncorrected binding D: 0.6294 eV
  corrected binding D_CP: 0.5482 eV
  total correction D-D_CP: 0.0811 eV
6-31G water energy, own basis: -75.9839403 hartree
6-31G water energy, padded: -75.9839403 hartree
6-31G water energy, ghosted: -75.9886013 hartree
Water Fock coupling, own basis: 6.9e-07 eV
Water Fock coupling, padded: 1.1717 eV
Ghosted patch and water locally stable: True, True
SIZES OF OMITTED EFFECTS
Change of D_CP, larger set minus 6-31G: -0.0823 eV
Second-order correlation part of binding: 0.0264 eV
Missing slab part of binding, 8x8x4 ions: -0.3407 eV
Missing slab part of binding, 12x12x4 ions: -0.3422 eV
Rough deposition temperature: 450 K
Thermal energy kT: 0.0388 eV
Desorption-time factor from 6-31G correction: 41.2
TWO SODIUM ATOMS AND WATER, UNRESTRICTED HARTREE-FOCK, 6-31G
Na-Na separation: 7.0 angstrom
O height above Na-Na line: 1.0 angstrom
Uncorrected binding D: 0.1214 eV
Corrected binding, broken-spin start: 0.0376 eV
False corrected binding, equal-spin start: 1.5212 eV
Sodium-pair lowering, broken-spin start: 0.0001 eV
Equal-spin ghosted pair above own-basis pair: 1.4835 eV
Spin square, broken-spin ghosted pair: 0.9962 hbar^2
Spin square, equal-spin ghosted pair: 0.0000 hbar^2
checks complete
```
